# Pair natural orbitals of a diagonal MP2 pair and their optimal truncation: test program

```python
"""Pair natural orbitals (PNOs) of a diagonal MP2 electron pair.

Result under test: for a doubly occupied orbital i with MP2 amplitudes
T_ab = -(ia|ib)/(e_a + e_b - 2 f_ii), the virtual pair density is D = 2 T^2,
T is negative semidefinite, every eigenbasis of D diagonalizes T, and the r
eigenvectors of largest occupation n = 2 t^2 give the smallest Frobenius
error |T - P T P| of all r-dimensional virtual subspaces P.
Symbols: K exchange integrals (ia|jb); f occupied Fock matrix; e_virt virtual
orbital energies; t eigenvalues of T; n eigenvalues of D. Hartree atomic units.
"""
import numpy as np
import scipy.sparse as sp
from scipy.optimize import minimize
from pyscf import gto, scf, mp, ao2mo

rng = np.random.default_rng(7)


def pair_density(T, same):
    """Closed formula for the spin-summed virtual density of a pair."""
    Tt = 2 * T - T.T
    return 2 / (1 + int(same)) * (Tt.T @ T + Tt @ T.T)


# ---- Pair density from explicit second quantization (2 occupied, 3 virtual)
n_orb, n_occ, n_vir = 5, 2, 3
n_modes = 2 * n_orb
lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
parity = sp.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
annihilate = []
for m in range(n_modes):
    op = sp.identity(1, format="csr")
    for k in range(n_modes):
        factor = parity if k < m else lower if k == m else sp.identity(2)
        op = sp.kron(op, factor, format="csr")
    annihilate.append(op)


def excitation(p, q):
    return sum(annihilate[2 * p + s].T @ annihilate[2 * q + s]
               for s in (0, 1))


reference = np.zeros(2 ** n_modes)
reference[0] = 1.0
for m in range(2 * n_occ):
    reference = annihilate[m].T @ reference


def density_by_operators(T, i, j):
    psi = np.zeros_like(reference)
    for a in range(n_vir):
        for b in range(n_vir):
            psi += T[a, b] * (excitation(n_occ + a, i)
                              @ (excitation(n_occ + b, j) @ reference))
    psi /= 1 + int(i == j)
    D = np.array([[psi @ (excitation(n_occ + a, n_occ + b) @ psi)
                   for b in range(n_vir)] for a in range(n_vir)])
    return D, psi @ psi


X = rng.normal(size=(n_vir, n_vir))
S, A = (X + X.T) / 2, (X - X.T) / 2
D_off, norm_off = density_by_operators(X, 0, 1)
D_dia, norm_dia = density_by_operators(S, 0, 0)
assert np.allclose(D_off, pair_density(X, False), atol=1e-11)
assert np.allclose(D_off, 4 * S @ S + 12 * A.T @ A, atol=1e-11)
assert np.allclose(D_dia, pair_density(S, True), atol=1e-11)
assert np.allclose(D_dia, 2 * S @ S, atol=1e-11)
assert abs(np.trace(D_off) - 2 * norm_off) < 1e-10
assert abs(np.trace(D_dia) - 2 * norm_dia) < 1e-10

# ---- HCl: Hartree-Fock, Boys localization of the four valence orbitals
bond = 2.4
mol = gto.M(atom=[["Cl", (0, 0, 0)], ["H", (0, 0, bond)]], unit="Bohr",
            basis="cc-pvtz", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
n_core, n_docc = 5, mol.nelectron // 2
C_val = mf.mo_coeff[:, n_core:n_docc]
C_vir = mf.mo_coeff[:, n_docc:]
e_val = mf.mo_energy[n_core:n_docc]
e_virt = mf.mo_energy[n_docc:]
n_val, nv = len(e_val), len(e_virt)

U = np.linalg.qr(rng.normal(size=(n_val, n_val)))[0]
r_ao = mol.intor("int1e_r")
r_val = np.einsum("xmn,mi,nj->xij", r_ao, C_val, C_val)
for sweep in range(500):
    residual = 0.0
    for p in range(n_val):
        for q in range(p):
            r_loc = np.einsum("xij,ip,jq->xpq", r_val, U[:, [p, q]],
                              U[:, [p, q]])
            half_diff = (r_loc[:, 0, 0] - r_loc[:, 1, 1]) / 2
            cross = r_loc[:, 0, 1]
            residual = max(residual, abs(half_diff @ cross))
            angle = np.arctan2(2 * half_diff @ cross,
                               half_diff @ half_diff - cross @ cross) / 4
            c, s = np.cos(angle), np.sin(angle)
            U[:, [p, q]] = U[:, [p, q]] @ np.array([[c, -s], [s, c]])
    if residual < 1e-11:
        break
assert residual < 1e-8
centroid_z = np.einsum("ij,ip,jp->p", r_val[2], U, U)
i_bond = int(np.argmax(centroid_z))
i_lone = (i_bond + 1) % n_val
f = U.T @ np.diag(e_val) @ U
f_ii = f[i_bond, i_bond]
assert e_virt.min() > f_ii

# ---- Integrals, and coupled MP2 amplitudes rotated to local orbitals
K_can = ao2mo.general(mol, (C_val, C_vir, C_val, C_vir), compact=False)
K_can = K_can.reshape(n_val, nv, n_val, nv)
gap_can = (e_virt[None, :, None, None] + e_virt[None, None, None, :]
           - e_val[:, None, None, None] - e_val[None, None, :, None])


def localize(M):
    return np.einsum("kalb,ki,lj->iajb", M, U, U, optimize=True)


K_loc, T_coupled = localize(K_can), localize(-K_can / gap_can)
E_mp2 = np.sum(K_loc * (2 * T_coupled - T_coupled.transpose(0, 3, 2, 1)))
E_check = mp.MP2(mf, frozen=n_core).kernel()[0]
assert abs(E_mp2 - E_check) < 1e-7

# ---- Diagonal pair of the bond orbital
K = K_loc[i_bond, :, i_bond, :]
gap = e_virt[:, None] + e_virt[None, :] - 2 * f_ii
T = -K / gap
e_pair = np.sum(K * T)
T_full = T_coupled[i_bond, :, i_bond, :]
e_pair_coupled = np.sum(K * T_full)
assert np.linalg.eigvalsh(K).min() > -1e-10
assert np.linalg.eigvalsh(T).max() < 1e-10
assert np.linalg.eigvalsh(T_full).max() < 1e-10

D = pair_density(T, True)
n, V = np.linalg.eigh(D)
n, V = n[::-1], V[:, ::-1]
T_pno = V.T @ T @ V
t = np.diag(T_pno)
off_diagonal = np.abs(T_pno - np.diag(t)).max()
assert off_diagonal < 1e-8
assert np.allclose(t, -np.sqrt(np.clip(n, 0, None) / 2), atol=1e-8)
V_full = np.linalg.eigh(pair_density(T_full, True))[1]
T_full_pno = V_full.T @ T_full @ V_full
assert np.abs(T_full_pno - np.diag(np.diag(T_full_pno))).max() < 1e-8

# ---- Norm optimality: free numerical search over five-dimensional subspaces
norm2 = np.sum(T * T)


def minus_retained(x, r):
    Y = x.reshape(nv, r)
    Y_dual = Y @ np.linalg.inv(Y.T @ Y)
    P = Y @ Y_dual.T
    M = T @ P @ T
    gradient = -4 * (M @ Y_dual - P @ M @ Y_dual) / norm2
    return -np.sum(P * M) / norm2, gradient.ravel()


r_search = 5
searches = [minimize(minus_retained, rng.normal(size=nv * r_search),
                     args=(r_search,), jac=True, method="L-BFGS-B",
                     options=dict(maxiter=3000, ftol=1e-14, gtol=1e-9))
            for _ in range(4)]
best_search = max(-s.fun for s in searches)
pno_retained = np.sum(t[:r_search] ** 2) / norm2
assert best_search <= pno_retained + 1e-10
assert best_search > pno_retained - 1e-6


# ---- Energies in truncated spaces
def resolved_energy(Q):
    """Pair energy with amplitudes solved again inside span(Q)."""
    e_sub, W = np.linalg.eigh(Q.T @ (e_virt[:, None] * Q))
    K_sub = (Q @ W).T @ K @ (Q @ W)
    return -np.sum(K_sub ** 2 / (e_sub[:, None] + e_sub[None, :] - 2 * f_ii))


def hylleraas(X):
    return 2 * np.sum(K * X) + np.sum(gap * X * X)


assert abs(hylleraas(T) - e_pair) < 1e-12
E_resolved, E_projected, lost = [], [], []
for r in range(1, nv + 1):
    Q = V[:, :r]
    T_cut = Q @ (Q.T @ T @ Q) @ Q.T
    E_resolved.append(resolved_energy(Q))
    E_projected.append(hylleraas(T_cut))
    lost.append(np.sum((T - T_cut) ** 2))
    assert abs(lost[-1] - np.sum(n[r:]) / 2) < 1e-12
    assert e_pair - 1e-11 <= E_resolved[-1] <= E_projected[-1] + 1e-11
    error = E_projected[-1] - e_pair
    assert gap.min() * lost[-1] - 1e-11 <= error
    assert error <= gap.max() * lost[-1] + 1e-11

canonical_order = np.argsort(-np.diag(D))
table = []
for r in (1, 3, 5, 10, 15, 20, 30):
    pick = canonical_order[:r]
    kept_can = np.sum(T[np.ix_(pick, pick)] ** 2) / norm2
    kept_pno = np.sum(t[:r] ** 2) / norm2
    assert kept_pno >= kept_can - 1e-12
    E_can = resolved_energy(np.eye(nv)[:, pick])
    table.append((r, 100 * kept_pno, 100 * kept_can,
                  100 * E_resolved[r - 1] / e_pair, 100 * E_can / e_pair))


# ---- The first PNO is not the energy-optimal single orbital
def one_orbital_energy(v):
    v = v / np.linalg.norm(v)
    return -(v @ K @ v) ** 2 / (2 * (v @ (e_virt * v) - f_ii))


opt = minimize(lambda v: 100 * one_orbital_energy(v), V[:, 0], method="BFGS")
v_opt = opt.x / np.linalg.norm(opt.x)
E_one_opt = one_orbital_energy(v_opt)
kept_one_opt = (v_opt @ T @ v_opt) ** 2 / norm2
assert E_one_opt < E_resolved[0] - 1e-6
assert kept_one_opt < t[0] ** 2 / norm2

# ---- An off-diagonal pair is not diagonalized by its PNOs
T_ij = -K_loc[i_bond, :, i_lone, :] / (
    e_virt[:, None] + e_virt[None, :] - f_ii - f[i_lone, i_lone])
V_ij = np.linalg.eigh(pair_density(T_ij, False))[1]
T_ij_pno = V_ij.T @ T_ij @ V_ij
off_share = (np.linalg.norm(T_ij_pno - np.diag(np.diag(T_ij_pno)))
             / np.linalg.norm(T_ij))
assert off_share > 1e-2

# ---- Printed numbers
print(f"HCl distance: {bond:.1f} bohr; basis cc-pVTZ")
print(f"Valence occupied: {n_val}; frozen core: {n_core}; virtuals: {nv}")
print(f"RHF energy: {mf.e_tot:.6f} hartree")
print(f"MP2 valence correlation energy: {E_mp2:.6f} hartree")
print("Local orbital centroids z (Cl at 0):",
      " ".join(f"{z:.3f}" for z in centroid_z), "bohr")
print(f"Bond orbital centroid z: {centroid_z[i_bond]:.3f} bohr")
print(f"Bond orbital f_ii: {f_ii:.5f} hartree")
print(f"Lowest virtual energy: {e_virt.min():.5f} hartree")
print(f"Pair energy, semicanonical: {e_pair:.6f} hartree")
print(f"Pair energy, coupled amplitudes: {e_pair_coupled:.6f} hartree")
print(f"Squared norm tr T^2: {norm2:.6f}; tr D: {np.trace(D):.6f}")
print(f"Largest off-diagonal |T| in PNO basis: {off_diagonal:.1e}")
print("PNO  amplitude t   occupation n")
for p in range(8):
    print(f"{p + 1:3d}  {t[p]:.6f}   {n[p]:.4e}")
print("Kept in percent: r, norm PNO, norm canonical, "
      "energy PNO, energy canonical")
for row in table:
    print("{:3d} {:8.3f} {:8.3f} {:8.3f} {:8.3f}".format(*row))
print("Threshold on n, PNOs kept, energy error (hartree)")
for threshold in (1e-4, 1e-5, 1e-6, 1e-7, 1e-8):
    r = int(np.sum(n > threshold))
    print(f"{threshold:.0e} {r:3d} {E_resolved[r - 1] - e_pair:.3e}")
print(f"Free search, r={r_search}: best norm kept {100 * best_search:.5f} %")
print(f"PNOs, r={r_search}: norm kept {100 * pno_retained:.5f} %")
r = 10
print(f"Gap range: {gap.min():.4f} to {gap.max():.4f} hartree")
print(f"r={r}: discarded squared norm {lost[r - 1]:.4e}")
print(f"r={r}: lower bound {gap.min() * lost[r - 1]:.3e} hartree")
print(f"r={r}: projected error {E_projected[r - 1] - e_pair:.3e} hartree")
print(f"r={r}: re-solved error {E_resolved[r - 1] - e_pair:.3e} hartree")
print(f"r={r}: upper bound {gap.max() * lost[r - 1]:.3e} hartree")
print(f"One orbital, first PNO: energy {E_resolved[0]:.6f} hartree")
print(f"One orbital, energy-optimized: {E_one_opt:.6f} hartree")
print(f"Norm kept: PNO {100 * t[0] ** 2 / norm2:.3f} %, "
      f"energy-optimized {100 * kept_one_opt:.3f} %")
print(f"Bond-lone pair: off-diagonal norm share of T {off_share:.3f}")
print("OK")
```

Output:

```
HCl distance: 2.4 bohr; basis cc-pVTZ
Valence occupied: 4; frozen core: 5; virtuals: 39
RHF energy: -460.106847 hartree
MP2 valence correlation energy: -0.202596 hartree
Local orbital centroids z (Cl at 0): 1.477 -0.175 -0.175 -0.175 bohr
Bond orbital centroid z: 1.477 bohr
Bond orbital f_ii: -0.80916 hartree
Lowest virtual energy: 0.12559 hartree
Pair energy, semicanonical: -0.024303 hartree
Pair energy, coupled amplitudes: -0.024825 hartree
Squared norm tr T^2: 0.007063; tr D: 0.014126
Largest off-diagonal |T| in PNO basis: 1.2e-16
PNO  amplitude t   occupation n
  1  -0.058084   6.7476e-03
  2  -0.034955   2.4438e-03
  3  -0.029410   1.7299e-03
  4  -0.029410   1.7299e-03
  5  -0.010707   2.2930e-04
  6  -0.010707   2.2930e-04
  7  -0.010334   2.1357e-04
  8  -0.009836   1.9349e-04
Kept in percent: r, norm PNO, norm canonical, energy PNO, energy canonical
  1   47.767   13.089   38.843    8.658
  3   77.313   32.371   69.459   21.420
  5   91.182   49.838   84.548   34.273
 10   97.368   80.373   94.538   66.930
 15   98.984   88.048   97.853   77.421
 20   99.643   93.814   99.310   89.067
 30   99.964   98.600   99.947   96.872
Threshold on n, PNOs kept, energy error (hartree)
1e-04  10 1.327e-03
1e-05  22 8.310e-05
1e-06  30 1.291e-05
1e-07  39 -2.082e-17
1e-08  39 -2.082e-17
Free search, r=5: best norm kept 91.18222 %
PNOs, r=5: norm kept 91.18222 %
Gap range: 1.8695 to 14.1944 hartree
r=10: discarded squared norm 1.8588e-04
r=10: lower bound 3.475e-04 hartree
r=10: projected error 1.327e-03 hartree
r=10: re-solved error 1.327e-03 hartree
r=10: upper bound 2.638e-03 hartree
One orbital, first PNO: energy -0.009440 hartree
One orbital, energy-optimized: -0.009471 hartree
Norm kept: PNO 47.767 %, energy-optimized 47.631 %
Bond-lone pair: off-diagonal norm share of T 0.926
OK
```
